\section{Leakage figure of merit and minimum equivalent oxide thickness}

\subsection{Premises and leading result}

A dielectric of relative permittivity $K$ and physical thickness $t$ separates an emitter from a collector. Its equivalent oxide thickness $E$ is defined by equal capacitance per area with a reference film of permittivity $K_r=3.9$:
\begin{equation}
E=\frac{K_r}{K}\,t .
\end{equation}
The barrier height $\phi$ is an energy, measured from the emitter's Fermi level to the conduction-band edge of the dielectric at the emitter. One isotropic effective mass $m$ describes both emitter and dielectric. The elementary charge $q$ is positive, and $J$ is the magnitude of the current density carried by electrons leaving the emitter; the return flow is left out.

At zero voltage across the film the barrier is flat. An electron at the Fermi level, moving along the film normal, has the decay constant $\kappa=\sqrt{2m\phi}/\hbar$ inside it. The tunnelling current density is then written
\begin{equation}
J_t=J_0e^{-S_0},\qquad S_0=2\kappa t=\frac{2\sqrt{2m\phi}}{\hbar}\,\frac{K}{K_r}\,E ,
\end{equation}
where the prefactor $J_0$ is held fixed when the other parameters change. The flat-barrier formula denotes the limit of small voltage in the exponent, with $J_0$ still describing the one-way flow.

At fixed $E$ the material enters the exponent through the figure of merit
\begin{equation}
M=K\sqrt{m\phi}.
\end{equation}
Let the permitted current density be $J_{\max}<J_0$, and define
\begin{equation}
L=\ln\frac{J_0}{J_{\max}},\qquad
\lambda=\frac{K_r\hbar}{2K\sqrt{2m\phi}} .
\end{equation}
The length $\lambda$ is the equivalent thickness that lowers $J_t$ by a factor $e$. Setting $J_t=J_{\max}$ gives $S_0=L$, hence
\begin{equation}
E_{\min}=\lambda L=\frac{K_r\hbar}{2K\sqrt{2m\phi}}\ln\frac{J_0}{J_{\max}} .
\end{equation}

\subsection{Dimensional analysis}

The tunnelling exponent can depend on $m$, $\phi$, $\hbar$, $t$ and the energy drop $qV$, where $V\ge0$ is the voltage across the film. These five quantities contain three independent dimensions, so two dimensionless groups remain. For a product $t\,m^a\phi^b\hbar^c$ the powers of mass, length and time vanish when
\begin{equation}
a+b+c=0,\qquad 1+2b+2c=0,\qquad -2b-c=0 .
\end{equation}
The solution is $a=b=1/2$, $c=-1$. The two groups can therefore be taken as $S_0$ and
\begin{equation}
u=\frac{qV}{\phi}.
\end{equation}
Temperature $T$ adds the group $\beta=\phi/k_BT$, and the permitted leakage adds $L$. The permittivity enters the exponent through $t=KE/K_r$, so at fixed $\phi$, $m$ and $V$ the minimum $E$ is proportional to $1/K$.

\subsection{Thick and thin films}

The exponential law is the thick-film limit of the flat-barrier problem. Let $k$ be the wave number in the emitter and collector. Matching the wave function and its derivative at both faces gives the transmission probability
\begin{equation}
D=\frac{1}{1+B\sinh^2(S_0/2)},\qquad
B=\frac{(k^2+\kappa^2)^2}{4k^2\kappa^2}\ge1 .
\end{equation}
Writing $\sinh^2(S_0/2)=(e^{S_0}-2+e^{-S_0})/4$ and expanding for large $S_0$,
\begin{equation}
D=\frac4B e^{-S_0}\left[1+\left(2-\frac4B\right)e^{-S_0}+\dots\right].
\end{equation}
For an incident current density $J_i$ the constant factor is absorbed in $J_0=4J_i/B$. Taking the logarithm at $J=J_{\max}$ gives the corrected requirement
\begin{equation}
E_{\min}=\lambda\left[L+\left(2-\frac4B\right)e^{-L}+\dots\right].
\end{equation}
Since $B\ge1$, the coefficient lies between $-2$ and $2$. The leading correction thus falls in proportion to $J_{\max}/J_0$.

In the opposite limit $S_0\to0$,
\begin{equation}
D=1-\frac{B S_0^2}{4}+\dots ,
\end{equation}
and the current approaches $J_i$ quadratically in thickness. Half transmission, $D=1/2$, occurs at
\begin{equation}
E_h=2\lambda\,\mathrm{arsinh}\frac1{\sqrt B}.
\end{equation}
For matched wave numbers, $k=\kappa$, this becomes $E_h=2\lambda\,\mathrm{arsinh}\,1$. The logarithmic law for $E_{\min}$ belongs to $L\gg1$. There, a change of $J_0$ by a factor $r$ shifts $E_{\min}$ by $\lambda\ln r$.

\subsection{Small and large voltage}

A uniform field tilts the barrier, whose height at distance $x$ from the emitter is $\phi-qVx/t$. In the Wentzel--Kramers--Brillouin approximation the exponent becomes $S=S_0g(u)$, where the integral runs over the part of the film in which the barrier is positive. With $s=\sqrt{1-u}$,
\begin{equation}
g(u)=
\begin{cases}
\displaystyle \frac{2}{3u}\left[1-(1-u)^{3/2}\right]
=\frac{2(1+s+s^2)}{3(1+s)}, & 0<u\le1,\\[2ex]
\displaystyle \frac{2}{3u}, & u\ge1 .
\end{cases}
\end{equation}
The minimum equivalent thickness at fixed $V$ is $\lambda L/g(u)$. For small voltage,
\begin{equation}
\frac{E_{\min}}{\lambda L}=1+\frac u4+\frac{5u^2}{48}+\dots .
\end{equation}
For $u\ge1$ the electron leaves the barrier inside the film, which is the Fowler--Nordheim regime, and
\begin{equation}
E_{\min}=\frac{3K_r\hbar\,qVL}{4K\sqrt{2m}\,\phi^{3/2}} .
\end{equation}
The crossover lies at $qV=\phi$, where $g=2/3$. Just below it, the correction to the high-voltage exponent is the factor $1-(1-u)^{3/2}$. At fixed thickness with $S_0>3/2$, the exponent drops to one at $u=2S_0/3$, which ends the large-exponent regime.

The figure of merit changes along with the exponent. At low voltage it is $K\sqrt{m\phi}$; for $u\ge1$ it is $K\sqrt m\,\phi^{3/2}$ at fixed $V$. The slope between these limits follows by differentiating the closed form of $g$:
\begin{equation}
\frac{\partial\ln E_{\min}}{\partial\ln\phi}=-\frac1{p_c},\qquad
p_c(u)=\frac23(1+s+s^2)\quad(0\le u\le1),
\end{equation}
with $p_c=2/3$ for $u\ge1$. At small $u$, $p_c=2-u+\dots$. The other slopes are
\begin{equation}
\frac{\partial\ln E_{\min}}{\partial\ln K}=-1,\quad
\frac{\partial\ln E_{\min}}{\partial\ln m}=-\frac12,\quad
\frac{\partial\ln E_{\min}}{\partial\ln V}=\frac1{p_c}-\frac12 .
\end{equation}
A heavier mass therefore lowers $E_{\min}$ with the same power in both voltage regimes. The voltage slope grows from zero at $u\to0$ to one at $u=1$.

\subsection{Low and high temperature}

Electrons above the barrier top form a second channel. For $\phi\gg k_BT$ their occupation is $\exp[-(\phi+\hbar^2k^2/2m)/k_BT]$, with $k$ now the wave number at the dielectric's band edge. Unit transmission and two spin states give the forward flux
\begin{equation}
J_e=A T^2e^{-\phi/k_BT},\qquad
A=\frac{q m k_B^2}{2\pi^2\hbar^3}.
\end{equation}
Image-force lowering of the barrier is left out. The top then stays at the emitter face when the film is tilted, and $J_e$ depends neither on $V$ nor on thickness.

The sum $J=J_t+J_e$ keeps the Fermi-level and over-barrier channels. To compare them with intermediate levels, let an electron start at energy $x\phi$ above the Fermi level, with $0\le x\le1$. For a flat barrier its thermal and tunnelling exponents add to
\begin{equation}
\beta x+S_0\sqrt{1-x}.
\end{equation}
This function is concave, so its minimum lies at an end of the interval: at the Fermi level or at the barrier top. For a tilted barrier with $0<u<1$, the derivative of the total exponent with respect to $x$ is smallest at $x=1-u$, where it equals $\beta-S_0/\sqrt u$. Hence
\begin{equation}
\beta\sqrt u\ge S_0
\end{equation}
is sufficient for the smallest exponent to lie at the Fermi level.

With $j=J_e/J_{\max}<1$, the flat-barrier requirement becomes
\begin{equation}
E_{\min}=\lambda\left[L-\ln(1-j)\right]=\lambda(L+j+\dots).
\end{equation}
The second form is the leading correction at low temperature. As $j\to1$ the required thickness diverges logarithmically, and for $j\ge1$ no thickness meets the limit. If $AT^2>J_{\max}$, the barrier must therefore exceed
\begin{equation}
\phi_{th}=k_BT\ln\frac{AT^2}{J_{\max}} .
\end{equation}
At fixed barrier, $j=1$ defines a limiting temperature. Setting $y=\phi/2k_BT$ turns this condition into $ye^y=(\phi/2k_B)\sqrt{A/J_{\max}}$, so that
\begin{equation}
T_{\max}=\frac{\phi}{2k_B\,W\!\left(\dfrac{\phi}{2k_B}\sqrt{\dfrac{A}{J_{\max}}}\right)},
\end{equation}
where $W$ is the principal Lambert function. Since $\partial\ln J_e/\partial\ln T=2+\beta$, the approach to this temperature from below is
\begin{equation}
E_{\min}\simeq\lambda\left\{L-\ln\left[\left(2+\frac{\phi}{k_BT_{\max}}\right)
\frac{T_{\max}-T}{T_{\max}}\right]\right\}.
\end{equation}
At fixed temperature, the flat-barrier tunnelling current equals the emission current at
\begin{equation}
E_x=\lambda\left(\beta+\ln\frac{J_0}{AT^2}\right),
\end{equation}
provided the bracket is positive. In a thicker film emission is the larger current, and further thickness leaves that part unchanged.

\subsection{Permittivity with a falling barrier}

Consider a family of films with
\begin{equation}
\phi(K)=\phi_1\left(\frac K{K_1}\right)^{-p},\qquad p>0,
\end{equation}
at fixed $m$ and $J_0$. In the flat-barrier tunnelling regime,
\begin{equation}
M\propto K^{1-p/2},\qquad E_{\min}\propto K^{-(1-p/2)} .
\end{equation}
Raising $K$ lowers $E_{\min}$ for $p<2$, leaves it unchanged for $p=2$, and raises it for $p>2$.

At a fixed nonzero voltage the condition for a gain is $p<p_c(u)$. Raising $K$ lowers $\phi$, raises $u$, and lowers $p_c$ towards $2/3$. For $2/3<p<2$ the tunnelling requirement consequently has a minimum at $p_c(u)=p$:
\begin{equation}
s_f=\frac{\sqrt{6p-3}-1}{2},\qquad u_f=1-s_f^2,\qquad
\phi_f=\frac{qV}{u_f}.
\end{equation}
The corresponding permittivity is $K_f=K_1(\phi_1/\phi_f)^{1/p}$. This turning point comes from the field and is present without emission.

Emission gives a second limit. In the flat-barrier case with $0<p<2$ and $AT^2>J_{\max}$, the requirement diverges both for $K\to0$ and at $\phi(K)=\phi_{th}$, so a minimum lies between. Since $\partial\ln j/\partial\ln K=p\beta$, it satisfies
\begin{equation}
p\beta\frac{j}{1-j}=\left(1-\frac p2\right)\left[L-\ln(1-j)\right].
\end{equation}
When $p\beta\gg(1-p/2)L$, the leading solution is $j=(1-p/2)L/(p\beta)$. The field turning point has a higher barrier than the emission threshold if
\begin{equation}
V>V_x=\frac{u_f\phi_{th}}q .
\end{equation}
Thus the gain from raising $K$ can end before emission sets the limit.

\subsection{Numbers for a model HfO$_2$ film}

The model film has the given conduction-band offset of $1.5$ eV. The offset is taken from the emitter's Fermi level to the band edge of the dielectric, so it equals $\phi$. The emitter is degenerate: its Fermi level lies an assumed $E_F=0.5$ eV above its own band edge. The assumed film parameters are $K=20$, $m=0.2\,m_e$, with $m_e$ the free-electron mass, and $J_0=1$ A\,$\mu$m$^{-2}$. The chosen conditions are $J_{\max}=1$ A\,cm$^{-2}$, $T=300$ K and $V=0.7$ V. For the family of films, $K_1$ and $\phi_1$ are the values just stated, and $p=1$ is assumed. The results belong to this model.

The current ratio gives $L=18.4$, and the equivalent thickness per factor $e$ is $\lambda=0.0347$ nm. One decade of current costs $\lambda\ln10=0.0800$ nm. The flat-barrier minimum is $E_{\min}=0.640$ nm, which corresponds to a physical thickness of $3.28$ nm.

At the stated voltage, $u=0.467$ and $g=0.872$, so the minimum rises to $0.734$ nm. The expansion through first order in $u$ gives $0.715$ nm, and through second order $0.729$ nm. The critical exponent for a gain from higher $K$ is $p_c=1.51$. The emission fraction is given by $\log_{10}j=-18.9$, so its leading thickness correction $\lambda j$ is smaller than $\lambda$ by that many decades.

For an electron at the Fermi level moving along the film normal, $k^2/\kappa^2=E_F/\phi$, so $B=(E_F+\phi)^2/(4E_F\phi)=1.33$. This value enters $E_h$ in the table.

\begin{center}
\begin{tabular}{ll}
\hline
Crossover or limit & Model value\\
\hline
Half transmission at the Fermi level, flat barrier & $E_h=0.0544$ nm\\
Fowler--Nordheim onset & $V=1.50$ V\\
Equal tunnelling and emission, flat barrier & $E_x=2.15$ nm\\
Emission threshold & $\phi_{th}=0.377$ eV\\
Limiting temperature at fixed offset & $T_{\max}=1020$ K\\
Voltage for equal $\phi_f$ and $\phi_{th}$ & $V_x=0.327$ V\\
\hline
\end{tabular}
\end{center}

Along the assumed family, the field turning point lies at $\phi_f=0.808$ eV and $K_f=37.1$. Its tunnelling minimum is $0.642$ nm. The sufficient condition $\beta\sqrt u\ge S_0$ holds both there and for the original film at its minimum thickness, so the Fermi level has the smallest exponent in both cases. The applied voltage exceeds $V_x$; the field turning point is therefore reached before the emission threshold as $K$ rises.

With the voltage taken to zero in the exponent, the field turning point is absent. Solving the emission condition then gives $\phi=0.402$ eV, $K=74.6$ and $E_{\min}=0.340$ nm, with an emission fraction $j=0.378$. Beyond this permittivity the rising emission current outweighs the gain in tunnelling merit, and the required equivalent thickness increases.